# Elastic Mismatch and the Crystal Nucleation Barrier in Amorphized Layers: a program that tests the result

```python
"""
Result under test: if elastic mismatch cancels a fraction f of the driving
density g for crystallization, the spherical nucleation barrier is multiplied
by 1/(1-f)^2 at fixed interface energy; f = 0.10 gives a rise of about 23 %.

Symbols: g driving density (eV/nm^3), gamma interface energy (eV/nm^2),
e elastic energy per crystal volume, K crystal bulk modulus, mu matrix shear
modulus, eps linear misfit, r radius (nm), W energy of forming a nucleus (eV).
The parameters are round model values for an amorphized semiconductor layer.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, lstsq
from scipy.optimize import minimize_scalar

g = 5.0
gamma = 1.5
fraction = 0.10
atom_density = 50.0
temperature = 900.0
K_GPa = 100.0
mu_GPa = 40.0
volume_misfit_small = 0.02
delta = 0.05

omega = 1.0 / atom_density
kB = const.k / const.e
kT = kB * temperature
GPa = 1e9 * 1e-27 / const.e       # one GPa expressed in eV/nm^3
K, mu = K_GPa * GPa, mu_GPa * GPa


def elastic_formula(eps, bulk, shear):
    return 18 * bulk * shear * eps**2 / (3 * bulk + 4 * shear)


def elastic_numerical(eps, radius):
    """Minimize the discretized radial elastic energy; return it per volume.

    Crystal shear modulus and matrix bulk modulus are deliberately different
    from the other two moduli: the formula claims that they do not matter.
    """
    inner = np.linspace(0, radius, 41)
    outer = np.geomspace(radius, 30 * radius, 501)[1:]
    nodes = np.concatenate([inner, outer])
    cells = len(nodes) - 1
    rows = np.zeros((2 * cells, cells + 1))
    target = np.zeros(2 * cells)
    for i in range(cells):
        left, right = nodes[i], nodes[i + 1]
        inside = i < 40
        bulk = K if inside else 0.8 * K
        shear = 1.4 * mu if inside else mu
        shell = 4 * np.pi / 3 * (right**3 - left**3)
        radial = np.array([-1.0, 1.0]) / (right - left)
        hoop = np.array([1.0, 1.0]) / (left + right)
        weight_bulk = np.sqrt(shell * bulk / 2)
        weight_shear = np.sqrt(2 * shell * shear / 3)
        rows[2 * i, i:i + 2] = weight_bulk * (radial + 2 * hoop)
        rows[2 * i + 1, i:i + 2] = weight_shear * (radial - hoop)
        if inside:
            target[2 * i] = weight_bulk * 3 * eps
    matrix = rows[:, 1:]          # displacement vanishes at the centre
    displacement = lstsq(matrix, target)[0]
    energy = np.sum((matrix @ displacement - target)**2)
    return energy / (4 * np.pi / 3 * radius**3)


def formation_energy(r, net_driving, interface, curvature=0.0):
    bulk_part = -4 * np.pi / 3 * net_driving * r**3
    return bulk_part + 4 * np.pi * interface * (r**2 - 2 * curvature * r)


def find_barrier(net_driving, interface, curvature=0.0):
    found = minimize_scalar(
        lambda r: -formation_energy(r, net_driving, interface, curvature),
        bounds=(0.3, 2.0), method="bounded", options={"xatol": 1e-10})
    return found.x, -found.fun


def barrier_formula(net_driving, interface):
    return 16 * np.pi * interface**3 / (3 * net_driving**2)


# Elastic energy: direct minimization against the closed formula.
e = fraction * g
eps_needed = np.sqrt(e / elastic_formula(1.0, K, mu))
e_numeric = [elastic_numerical(eps_needed, R) for R in (0.5, 1.0)]
# Tolerance covers the finite matrix and the finite radial mesh.
assert np.allclose(e_numeric, e, rtol=1e-3)

# Barriers: numerical maxima against the closed formula.
r0, W0 = find_barrier(g, gamma)
r1, W1 = find_barrier(g - e_numeric[1], gamma)
assert np.isclose(W0, barrier_formula(g, gamma), rtol=1e-8)
assert np.isclose(W1, barrier_formula(g - e, gamma), rtol=1e-3)
assert np.isclose(r0, 2 * gamma / g, rtol=1e-5)
assert np.isclose(r1, 2 * gamma / (g - e), rtol=1e-3)
assert np.isclose(W1 / W0, 1 / (1 - fraction)**2, rtol=1e-3)
assert 0.225 < W1 / W0 - 1 < 0.240

# Use the exact premise e = f g for the printed example.
r1, W1 = find_barrier(g - e, gamma)
rise = W1 / W0 - 1
n0 = 4 * np.pi / 3 * r0**3 * atom_density
n1 = 4 * np.pi / 3 * r1**3 * atom_density
assert np.isclose(n1 / n0, 1 / (1 - fraction)**3, rtol=1e-5)
h = 1e-3
curvature_at_top = (formation_energy(r1 + h, g - e, gamma) - 2 * W1
                    + formation_energy(r1 - h, g - e, gamma)) / h**2
assert np.isclose(curvature_at_top, -8 * np.pi * gamma, rtol=1e-4)

# With more elastic cost than driving there is no maximum at any radius.
radii = np.linspace(0.01, 50, 5000)
assert np.all(np.diff(formation_energy(radii, -0.1 * g, gamma)) > 0)


def steady_rate(net_driving):
    """Relative steady flux through all cluster sizes, for a fixed C_0 in the
    equilibrium cluster concentrations C_0 exp(-W/kT)."""
    n = np.arange(1, 601, dtype=float)
    area = (36 * np.pi)**(1 / 3) * (omega * n)**(2 / 3)
    W = -net_driving * omega * n + gamma * area
    return 1 / np.sum(np.exp(W / kT) / n**(2 / 3))


suppression = np.exp((W1 - W0) / kT)
suppression_sum = steady_rate(g) / steady_rate(g - e)
# The exponential law keeps only the parabolic top of the barrier.
assert np.isclose(suppression_sum, suppression, rtol=0.05)


def front_speed(net_driving):
    """Mean drift from a hopping master equation with forward rate one."""
    size, duration = 81, 5.0
    back = np.exp(-net_driving * omega / kT)
    generator = np.zeros((size, size))
    for i in range(size - 1):
        generator[i + 1, i] += 1
        generator[i, i] -= 1
        generator[i, i + 1] += back
        generator[i + 1, i + 1] -= back
    position = np.arange(size)
    boltzmann = np.exp((position - size + 1) * net_driving * omega / kT)
    assert np.max(np.abs(generator @ boltzmann)) < 1e-12
    start = size // 2
    probability = expm(generator * duration)[:, start]
    return (position @ probability - start) / duration


v0, v1 = front_speed(g), front_speed(g - e)
for speed, driving in ((v0, g), (v1, g - e)):
    assert np.isclose(speed, 1 - np.exp(-driving * omega / kT), rtol=1e-6)

# An interface-energy change that would mimic the mismatch effect.
gamma_factor = (1 - fraction)**(-2 / 3)
assert np.isclose(find_barrier(g, gamma * gamma_factor)[1], W1, rtol=1e-8)

# The same model with a smaller misfit, and with a softer matrix.
eps_small = (1 + volume_misfit_small)**(1 / 3) - 1
f_small = elastic_formula(eps_small, K, mu) / g
rise_small = find_barrier(g * (1 - f_small), gamma)[1] / W0 - 1
f_soft = elastic_formula(eps_needed, K, mu / 2) / g
rise_soft = find_barrier(g * (1 - f_soft), gamma)[1] / W0 - 1

print(f"driving density g = {g:.2f} eV/nm^3")
print(f"interface energy gamma = {gamma:.2f} eV/nm^2")
print(f"cancelled fraction f = {fraction:.2f}")
print(f"elastic energy density e = {e:.2f} eV/nm^3")
print(f"net driving density = {g - e:.2f} eV/nm^3")
print(f"atom density = {atom_density:.0f} per nm^3")
print(f"driving energy per atom = {g * omega:.3f} eV")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"crystal bulk modulus K = {K_GPa:.0f} GPa")
print(f"matrix shear modulus mu = {mu_GPa:.0f} GPa")
print(f"one GPa = {GPa:.4f} eV/nm^3")
print(f"linear misfit needed = {100 * eps_needed:.2f} %")
print(f"numerical e, R = 0.5 nm: {e_numeric[0]:.5f} eV/nm^3")
print(f"numerical e, R = 1.0 nm: {e_numeric[1]:.5f} eV/nm^3")
print(f"critical radius, no mismatch = {r0:.4f} nm")
print(f"critical radius, mismatch = {r1:.4f} nm")
print(f"radius rise = {100 * (r1 / r0 - 1):.1f} %")
print(f"critical atoms, no mismatch = {n0:.1f}")
print(f"critical atoms, mismatch = {n1:.1f}")
print(f"barrier, no mismatch = {W0:.4f} eV")
print(f"barrier, mismatch = {W1:.4f} eV")
print(f"barrier, no mismatch = {W0 * const.e:.3e} J")
print(f"barrier, mismatch = {W1 * const.e:.3e} J")
print(f"barrier difference = {W1 - W0:.4f} eV")
print(f"barrier ratio = {W1 / W0:.4f}")
print(f"barrier rise = {100 * rise:.2f} %")
print(f"nucleation suppression, exponential = {suppression:.0f} times")
print(f"nucleation suppression, full sum = {suppression_sum:.0f} times")
print(f"front speed / forward rate, no mismatch = {v0:.4f}")
print(f"front speed / forward rate, mismatch = {v1:.4f}")
print(f"front speed loss at fixed forward rate = {100 * (1 - v1 / v0):.1f} %")
print(f"gamma rise with same effect = {100 * (gamma_factor - 1):.2f} %")
print(f"small volume misfit = {100 * volume_misfit_small:.1f} %")
print(f"its linear misfit = {100 * eps_small:.3f} %")
print(f"its cancelled fraction = {100 * f_small:.2f} %")
print(f"its barrier rise = {100 * rise_small:.2f} %")
print(f"half shear modulus: cancelled fraction = {100 * f_soft:.2f} %")
print(f"half shear modulus: barrier rise = {100 * rise_soft:.1f} %")
for d in (-delta, delta):
    Wa = find_barrier(g, gamma, d)[1]
    Wb = find_barrier(g - e, gamma, d)[1]
    print(f"delta = {d:+.2f} nm: barrier, no mismatch = {Wa:.3f} eV")
    print(f"delta = {d:+.2f} nm: barrier, mismatch = {Wb:.3f} eV")
    print(f"delta = {d:+.2f} nm: barrier rise = {100 * (Wb / Wa - 1):.1f} %")
half_suppression = np.exp((W1 - W0) / (2 * kT))
print(f"hemisphere on neutral wall, same e: suppression = {half_suppression:.1f} times")
for T in (800.0, 1000.0):
    factor = np.exp((W1 - W0) / (kB * T))
    print(f"suppression at {T:.0f} K, fixed g and gamma = {factor:.0f} times")
print("finished without a failed check")
```

Running it gives:

```
driving density g = 5.00 eV/nm^3
interface energy gamma = 1.50 eV/nm^2
cancelled fraction f = 0.10
elastic energy density e = 0.50 eV/nm^3
net driving density = 4.50 eV/nm^3
atom density = 50 per nm^3
driving energy per atom = 0.100 eV
temperature = 900 K
thermal energy kT = 0.07756 eV
crystal bulk modulus K = 100 GPa
matrix shear modulus mu = 40 GPa
one GPa = 6.2415 eV/nm^3
linear misfit needed = 2.26 %
numerical e, R = 0.5 nm: 0.49999 eV/nm^3
numerical e, R = 1.0 nm: 0.49999 eV/nm^3
critical radius, no mismatch = 0.6000 nm
critical radius, mismatch = 0.6667 nm
radius rise = 11.1 %
critical atoms, no mismatch = 45.2
critical atoms, mismatch = 62.1
barrier, no mismatch = 2.2619 eV
barrier, mismatch = 2.7925 eV
barrier, no mismatch = 3.624e-19 J
barrier, mismatch = 4.474e-19 J
barrier difference = 0.5306 eV
barrier ratio = 1.2346
barrier rise = 23.46 %
nucleation suppression, exponential = 936 times
nucleation suppression, full sum = 935 times
front speed / forward rate, no mismatch = 0.7246
front speed / forward rate, mismatch = 0.6867
front speed loss at fixed forward rate = 5.2 %
gamma rise with same effect = 7.28 %
small volume misfit = 2.0 %
its linear misfit = 0.662 %
its cancelled fraction = 0.86 %
its barrier rise = 1.74 %
half shear modulus: cancelled fraction = 6.05 %
half shear modulus: barrier rise = 13.3 %
delta = -0.05 nm: barrier, no mismatch = 3.438 eV
delta = -0.05 nm: barrier, mismatch = 4.094 eV
delta = -0.05 nm: barrier rise = 19.1 %
delta = +0.05 nm: barrier, no mismatch = 1.181 eV
delta = +0.05 nm: barrier, mismatch = 1.586 eV
delta = +0.05 nm: barrier rise = 34.3 %
hemisphere on neutral wall, same e: suppression = 30.6 times
suppression at 800 K, fixed g and gamma = 2200 times
suppression at 1000 K, fixed g and gamma = 472 times
finished without a failed check
```
